# Appendix: A long-lag diffusion coefficient in the committor bound

The calculation in Section A.2 is **wrong**. It inserts a diffusion coefficient fitted at long lag into the variational bound on a rate, and it reaches an "upper bound" that lies below the rate.

## A.1 Model and conventions

In a Becker–Döring chain, clusters of $n=1,\dots,N$ atoms gain or lose one atom at a time. The monomer concentration $c_1=p/k_BT$ is held fixed. We take spherical clusters of radius $rn^{1/3}$ and surface energy $\gamma$, at supersaturation $S$ and with an assumed sticking probability of one. The formation free energies, equilibrium concentrations and attachment rates are

$$\frac{G_n}{k_BT}=\theta\,(n^{2/3}-1)-(n-1)\ln S,\qquad \theta=\frac{4\pi r^2\gamma}{k_BT},$$

$$c_n=c_1e^{-G_n/k_BT},\qquad k_n^+=\frac{4\pi r^2p}{\sqrt{2\pi mk_BT}}\,n^{2/3}.$$

Detailed balance fixes the detachment rates $k_n^-$ and defines the bond weights

$$w_n=c_nk_n^+=c_{n+1}k_{n+1}^-.$$

For a model of silver clusters we take $m$ = 107.87 amu and $T$ = 1200 K, and assume $r$ = 0.16 nm, $\gamma$ = 1.0 J/m², $p$ = 100 Pa and $S$ = 100. All numerical results belong to this model. With $n$ treated as continuous, $G_n$ peaks at $n^*=(2\theta/3\ln S)^3$ = 22.2, where it is 36.3 $k_BT$.

The reactant set $A$ is $n=1$, and the product set $B$ is $n=N$ = 60. The rate $\nu$ is the steady number of clusters reaching $B$ per unit volume and time when they are removed on arrival. The committor $q_n$ is the probability of reaching $B$ before $A$ from size $n$. We write $\Delta f_n=f_{n+1}-f_n$.

The linear trial committor rises across a window from $a$ = 16 to $b$ = 28, of width $L=b-a$:

$$s_n=\begin{cases}0,& n\le a,\\ (n-a)/L,& a\le n\le b,\\ 1,& n\ge b.\end{cases}$$

The window holds the equilibrium concentration $Z=\sum_{n=a}^{b}c_n$ = 2.43 × 10⁷ m⁻³.

## A.2 The wrong attempt

**Step 1.** For a coordinate $s$ with equilibrium density $P(s)$ and diffusion coefficient $D(s)$, a trial committor $g(s)$ gives $\nu\le\int P D\,g'^2\,ds$. For $g(s)=s$ this reads

$$\nu\le Z\bar D,\tag{1}$$

where $\bar D$ is the equilibrium mean of $D$ over the window.

**Step 2.** To obtain $\bar D$, close the window by deleting the jumps that leave it. Let $K$ be the rate matrix of this closed chain and $\pi_n=c_n/Z$ its equilibrium distribution. The mean square displacement at lag $\tau$ is

$$M(\tau)=\sum_{n,n'=a}^{b}\pi_n\,(e^{K\tau})_{nn'}\,(s_{n'}-s_n)^2 .$$

Fit a straight line through the origin to $M$ at one long lag, and set

$$\bar D\overset{?}{=}D_\tau\equiv\frac{M(\tau)}{2\tau}.\tag{2}$$

**Step 3.** At $\tau$ = 0.1 ms the fit gives $D_\tau$ = 1360 s⁻¹. The **wrong answer** is therefore that $\nu$ cannot exceed $ZD_\tau$ = 3.30 × 10¹⁰ m⁻³ s⁻¹.

## A.3 The symptom

The chain can be solved directly. For $1<n<N$ the committor obeys $k_n^+\Delta q_n=k_n^-\Delta q_{n-1}$, with $q_1=0$ and $q_N=1$. Multiplication by $c_n$ shows that $w_n\Delta q_n$ is the same on every bond. The concentrations $c_n(1-q_n)$ meet both boundary conditions and carry the net current $w_n\Delta q_n$, so this constant is $\nu$. Since the increments $\Delta q_n$ sum to one,

$$\Delta q_n=\frac{\nu}{w_n},\qquad \nu=\Bigg(\sum_{n=1}^{N-1}\frac1{w_n}\Bigg)^{-1}.\tag{3}$$

This gives $\nu$ = 1.96 × 10¹¹ m⁻³ s⁻¹, which is 5.95 times the supposed upper bound.

A second symptom needs no knowledge of $\nu$. Doubling the lag multiplies the result of Step 3 by 0.502, although neither the chain nor the trial function has changed.

## A.4 The faulty line

The fault is Eq. (2). By detailed balance, $K$ is self-adjoint in the scalar product weighted by $\pi_n$. The window is connected, so $-K$ has one zero eigenvalue and $L$ positive ones, $\lambda_1\le\dots\le\lambda_L$. Let $\alpha_j$ be the coefficients of $s-\langle s\rangle$ in the corresponding orthonormal eigenfunctions. Then $\sum_j\alpha_j^2=\operatorname{Var}s$, the autocovariance of $s$ is $\sum_j\alpha_j^2e^{-\lambda_j\tau}$, and

$$D_\tau=\sum_{j=1}^{L}\alpha_j^2\lambda_j\,\frac{1-e^{-\lambda_j\tau}}{\lambda_j\tau}.\tag{4}$$

The function $(1-e^{-x})/x=\int_0^1e^{-xu}\,du$ falls strictly from one to zero. Hence $D_\tau$ falls strictly from $D_0=\sum_j\alpha_j^2\lambda_j$ to zero as the lag grows. Section A.5 shows that Eq. (1) requires $D_0$. Replacing it by a smaller number does not preserve the inequality.

Equation (4) also gives

$$\big(1-e^{-\lambda_1\tau}\big)\frac{\operatorname{Var}s}{\tau}\le D_\tau<\frac{\operatorname{Var}s}{\tau}.\tag{5}$$

In Step 3, $\lambda_1\tau$ = 5.56. To within a fraction 0.0038, the fit therefore returned the equilibrium variance of $s$ divided by the chosen lag, a quantity independent of the speed of attachment. By Eq. (5), $ZD_\tau$ lies below $\nu$ at every lag beyond $Z\operatorname{Var}s/\nu$ = 0.0169 ms.

## A.5 The mended derivation

**Variational principle.** Consider a reversible diffusion with equilibrium density $\rho(x)$, a symmetric positive-definite diffusion tensor $\mathbf D(x)$ and no flux through the outer boundary. Outside the disjoint sets $A$ and $B$, the committor satisfies $\nabla\cdot(\rho\mathbf D\nabla q)=0$. Define

$$I[f]=\int\rho\,\nabla f\cdot\mathbf D\nabla f\,dx .$$

The steady density $\rho(1-q)$ carries the current $\rho\mathbf D\nabla q$. Integration by parts turns $I[q]$ into the flux of this current into $B$, so $I[q]=\nu$.

Let $f$ be continuous and piecewise smooth, with $f=0$ on $A$ and $f=1$ on $B$. Then $h=f-q$ vanishes on both sets, and the cross term in $I[q+h]$ is

$$2\int\rho\,\nabla h\cdot\mathbf D\nabla q\,dx=-2\int h\,\nabla\cdot(\rho\mathbf D\nabla q)\,dx=0 .$$

Therefore

$$I[f]=\nu+I[f-q]\ge\nu.\tag{6}$$

The committor minimises $I$, and the excess is quadratic in $f-q$.

**Projection.** For an admissible $f=g(s(x))$, the chain rule gives $\nabla f=g'\nabla s$. Sorting the integral by the value $\sigma$ of $s$ yields

$$I[f]=\int P(\sigma)D(\sigma)\,g'(\sigma)^2\,d\sigma,\qquad D(\sigma)=\big\langle\nabla s\cdot\mathbf D\nabla s\big\rangle_{s=\sigma},\tag{7}$$

with $P(\sigma)=\int\rho\,\delta(\sigma-s(x))\,dx$. The coefficient in the bound is thus a conditional equilibrium average. It contains no lag, and its derivation does not require $s(t)$ to be a Markov process.

**The chain.** Here the functional is $I[f]=\sum_nw_n(\Delta f_n)^2$. Equation (3) gives $I[q]=\nu$, and the cross term is $2\nu\sum_n\Delta h_n=2\nu(h_N-h_1)=0$. Equation (6) therefore holds unchanged. The counterpart of the conditional average at size $n$ is

$$D(n)=\tfrac12\big[k_n^+(\Delta s_n)^2+k_n^-(\Delta s_{n-1})^2\big],$$

which vanishes outside the window. In $\sum_nc_nD(n)$ each bond appears twice with weight $w_n/2$, so $I[s]=Z\bar D$ with $\bar D=\sum_{n=a}^b\pi_nD(n)$.

The jumps deleted in Step 2 do not change $s$. Expanding $e^{K\tau}$ then gives $M(\tau)=2\bar D\tau+O(\tau^2)$, which identifies $\bar D$ with $D_0$. The mended bound is

$$\nu\le I[s]=ZD_0=\frac1{L^2}\sum_{n=a}^{b-1}w_n.\tag{8}$$

## A.6 Size of the error

In the silver model, $D_0$ = 1.07 × 10⁴ s⁻¹. The table compares Eq. (8) with the results of Eq. (2).

| Lag (ms) | $ZD_\tau$ (m⁻³ s⁻¹) | $ZD_\tau/\nu$ |
|---|---|---|
| 0 (mended bound) | 2.61 × 10¹¹ | 1.33 |
| 0.001 | 2.18 × 10¹¹ | 1.11 |
| 0.01 | 1.45 × 10¹¹ | 0.739 |
| 0.1 (wrong attempt) | 3.30 × 10¹⁰ | 0.168 |
| 0.2 | 1.65 × 10¹⁰ | 0.0843 |

The mended bound exceeds $\nu$ by 32.7 %. This excess equals $I[s-q]/\nu$ and comes from the shape of the trial function. Halving the deviation from the committor, with $f=(s+q)/2$, reduces it to a quarter, 8.17 %.

The long-lag fit of Step 3 makes the diffusion coefficient too small by a factor of 7.90. It thereby turns an upper bound into a value 83.2 % below the rate.